# Why joined metals fix their potential lineup and insulators need not

**Q:** I join two metals and alter the interface: different bonding, some intermixing, perhaps a layer of dipoles. I expect the electrostatic step between the two interiors to change each time. Does it?

**A:** Not between the interiors, if the metals can exchange electrons, share one temperature, carry no current, keep their lattice spacings and are thick compared with their screening lengths and with the range of their density oscillations. To see why, let $V$ be the electrostatic potential energy of an electron, averaged deep inside a material. It is minus $e$ times the mean potential. Let $\bar\mu$ be the electron chemical potential measured from $V$. Adding a constant $V$ to the potential energy adds $VN$ to the energy of $N$ electrons, interacting or not, so the full chemical potential is

$$\mu=\bar\mu+V .$$

Move $dN$ electrons from the left metal to the right. The free energy, electrostatic energy included, changes by

$$dF=(\mu_R-\mu_L)\,dN .$$

At equilibrium this vanishes for either sign of $dN$. Hence $\mu_L=\mu_R$, or $\bar\mu_L+V_L=\bar\mu_R+V_R$, and

$$V_R-V_L=\bar\mu_L-\bar\mu_R .$$

The interface appears nowhere on the right, provided that each $\bar\mu$ belongs to its bulk.

**Q:** Why should it? Charge has crossed the interface, after all.

**A:** The crossed charge stays near the interface, and the interior is neutral. Let $n(\bar\mu)$ be the bulk electron density and $n_{ion}$ the density that neutralizes the ions. Then $n(\bar\mu)=n_{ion}$. If the bands stay fixed as they fill, a metal has $dn/d\bar\mu>0$, so this equation has one root, set by composition, crystal structure, strain and temperature. Strain is one route by which an interface reaches the interior. A coherently bonded film adopts the in-plane spacing of its neighbour up to a critical thickness, several nanometres at 1% misfit and far beyond any screening length. A change of bonding that relieves this strain changes $\bar\mu$ and with it the step. In the model below, raising the left hopping by 2% moves the step by 21 meV.

To see the charge stay put, let the potential vary slowly and write $u$ for the departure of the local potential energy from its bulk value. At fixed $\mu$ the density changes by $-(dn/d\bar\mu)u$. Since $V=-e\phi$, Poisson's equation $\phi''=-\rho/\varepsilon_0$ becomes $V''=e\rho/\varepsilon_0$. The charge density is $\rho=+e(dn/d\bar\mu)u$, so

$$u''=\frac{u}{\lambda^2},\qquad \frac1{\lambda^2}=\frac{e^2}{\varepsilon_0}\frac{dn}{d\bar\mu}.$$

The disturbance decays as $e^{-|z|/\lambda}$. A film thinner than a few $\lambda$ has no such interior, and the argument fails for it. In a good metal $\lambda$ is shorter than the plane spacing, so the slow-variation picture is only a guide, and Friedel and size oscillations of the density reach farther than $\lambda$. In the model below $\lambda$ is about a quarter of a plane, yet with four planes per side at 300 K and a fine wavevector mesh, the step read on the two central planes of each side misses the bulk value by 13 to 66 meV, depending on the interface.

The zero of "mean potential" needs one convention per material. Changing it by $a$ sends $V\to V+a$ and $\bar\mu\to\bar\mu-a$. The quoted step may change, but its independence of the interface does not.

**Q:** Yet a dipole layer produces a step. Where does mine go?

**A:** Electrons cancel its effect on the lineup. With no field on either side, integrate $V'$ by parts across the interface:

$$V_R-V_L=\int V'\,dz=[zV']-\int zV''\,dz=-\frac e{\varepsilon_0}\int z\rho\,dz .$$

The bracket vanishes because the field does. The step is therefore the first moment of all the interface charge. In metals equilibrium dictates that moment. If you insert fixed charges with a bare step $S$, the electrons rearrange until their own moment supplies $-S$. The local potential profile may still change.

**Q:** Can you show this in a model where the interface is free to misbehave?

**A:** Take a cubic crystal with plane spacing $a=0.3$ nm and two atoms, one orbital each, per plane cell of area $2a^2$. The site energies are $c\pm\Delta$ and the hopping energy is $t$. Taking $\Delta=0$ with partial filling gives a metal. Planes interact through their average charge, with

$$K=\frac{e^2a}{\varepsilon_0(2a^2)}=\frac{e^2}{2\varepsilon_0a}=30.159\ \text{eV}.$$

This is a mean-field model without exchange or correlation. I diagonalized it self-consistently with 20 planes per side and averaged the potential over four planes near the middle of each side.

The left metal has $c=0$, $t=1.0$ eV and 1.4 electrons per cell. The right has $c=-0.5$ eV, $t=0.8$ eV and 2.2 electrons. I set $kT=0.25$ eV, far above room temperature, to damp the density oscillations of short slabs. Separate bulk calculations give $\bar\mu_L=-1.0494$ eV and $\bar\mu_R=-0.2192$ eV, so the predicted step is

$$-1.0494-(-0.2192)=-0.8302\ \text{eV}.$$

Bulk and junction share a $6\times6$ mesh of in-plane wavevectors; a converged mesh moves both steps to $-0.8309$ eV. On the $6\times6$ mesh the junction gives $-0.8302$ eV when abrupt. It gives the same value when the interface hopping is cut to 0.3 of its value, when the two planes at the interface are exchanged, and when fixed charges $\pm0.02e$ per cell sit on those planes. That last dipole has a bare step of $0.02K=0.603$ eV.

**Q:** Two insulators in equilibrium also have equal Fermi levels. Why doesn't the same subtraction fix their lineup?

**A:** The subtraction is valid, but $\bar\mu$ is no longer a fixed bulk number. When thermal carriers are negligible, $n(\bar\mu)=n_{ion}$ holds throughout the gap. Equality of $\mu$ then requires only that the two gaps share some energy.

If the gap centres are $c_i+V_i$ and the half-widths $\Delta_i$, the two intervals overlap when their centres are closer than the sum of their half-widths:

$$|c_R+V_R-c_L-V_L|<\Delta_L+\Delta_R .$$

This is a window, not a value. Within it, the moment formula still gives the step, but the moment now depends on how the interface is built.

**Q:** Then does every structural change move the insulator lineup?

**A:** No. I used the same model with two electrons per cell at 300 K and $t=1.5$ eV on both sides. The left gap is 6 eV with $c_L=0$, and the right gap is 5 eV with $c_R=1$ eV.

- Abrupt interface: $V_R-V_L=-0.549$ eV.
- Interface hopping cut to 0.3 of its value: $-0.107$ eV.
- Interface planes exchanged: $-0.549$ eV.
- Fixed dipole on the interface planes: $-0.283$ eV.

The weak bond has a simple reading. Before the potential adjusts, exciting an electron from the right lower site level to the left upper one costs $3-(1-2.5)=4.5$ eV. The opposite transfer costs $(1+2.5)-(-3)=6.5$ eV. In second-order perturbation theory the transferred weight varies as hopping squared over cost squared, so more electrons lean left. The right side becomes positive, which lowers $V_R$. A weaker bond reduces this polarization. The estimate gives the sign and roughly the scaling, not the size, because the bands, 6.5 and 6.8 eV wide, are as wide as these costs or wider. With the potential held at zero it predicts a step of 3.5 eV where the model gives 1.25 eV, and the weak bond leaves 0.11 of that step against $0.3^2=0.09$. In the self-consistent steps listed above it leaves 0.20, roughly what the weaker screening across a weak bond described below would give, $0.11\times2.27/1.14=0.22$.

Exchanging the planes turns one left–right bond into three, in the order left–right, right–left, left–right. If each bond carried a fixed dipole $p$, the total would be $p-p+p=p$, as before. The excess electrons per cell on the four planes nearest the interface, $+0.014$, $-0.029$, $+0.029$ and $-0.014$, follow this pattern. The cancellation is only approximate: the same exchange moves the step by 16 meV for $c_R=4$ eV and by 0.11 eV for $c_R=8$ eV. Every plane of both materials is neutral here, so polar interfaces are not covered.

**Q:** The fixed dipole had a bare step of 0.603 eV but moved the lineup by only 0.266 eV. What sets the reduction?

**A:** Dielectric screening. The clean case is a small dipole buried in one insulator whose planes are mirror planes. In linear response, a sheet of fixed charge $\sigma$ per area has the distant potential energy

$$V(z)=\frac{e\sigma}{2\varepsilon_0\varepsilon}|z|+b ,$$

with the same $b$ on both sides by symmetry. Put $+\sigma$ at $0$ and $-\sigma$ at $d$. The constants cancel, leaving $+e\sigma d/(2\varepsilon_0\varepsilon)$ far right and its negative far left. The difference is

$$\frac{e\sigma d}{\varepsilon_0\varepsilon}=\frac S\varepsilon .$$

In a metal the distant slope is absent, $b$ is again equal on both sides, and the step is zero. This is the limit of infinite static, long-wavelength $\varepsilon$.

For the model insulator, let $\theta=k_za$, where $k_z$ is the wavenumber normal to the planes, and let $h(\theta)=t[2\cos k_xa+2\cos k_ya+2\cos\theta]$. The bands are $c\pm E$, with $E=\sqrt{\Delta^2+h^2}$. An energy slope $F$ per plane mixes them through the position operator $i\partial_\theta$. The eigenvectors turn by half the angle $\arctan(h/\Delta)$, so the matrix element has magnitude $\Delta|h'|/(2E^2)$, where $h'=dh/d\theta$. With two spins and an excitation energy $2E$, the second-order energy per cell is

$$-2F^2\left\langle\frac{\Delta^2h'^2}{4E^4}\frac1{2E}\right\rangle=-\frac12\alpha F^2,\qquad \alpha=\left\langle\frac{\Delta^2h'^2}{2E^5}\right\rangle ,$$

where brackets average over wavevector. The induced moment $\alpha F$ opposes the applied slope: $F=F_{ext}-K\alpha F$. Thus $\varepsilon=F_{ext}/F=1+K\alpha$.

This gives $\varepsilon=1.998$ on the left and 2.482 on the right. A dipole buried about five planes inside the left insulator should shift the lineup by $0.6032/1.998=0.302$ eV. The self-consistent junction gives 0.301 eV. At the interface itself neither bulk constant applies, and the bond matters. The bare step is divided by 2.27 with the full bond, but by only 1.14 with the hopping cut to 0.3, where the same dipole moves the lineup by 0.528 eV.

**Q:** What if the initial lineup puts one valence band above the other conduction band?

**A:** Then that lineup cannot be the equilibrium one between undoped or nondegenerately doped interiors, and charge shifts until it changes. Degenerate doping, as in a tunnel diode, puts $\mu$ inside the bands, and the interiors can then overlap at equilibrium. Near the interface the overlap can survive, as in InAs/GaSb, with band bending restoring the window farther away if neither side is degenerately doped. I raised $c_R$ to 8 eV, beyond the 5.5 eV window, and set $kT=0.1$ eV. The self-consistent separation of gap centres fell to 2.72 eV. It did not stop at the window's edge. At this separation the gaps share $5.5-2.72=2.78$ eV, many times $kT$, so free carriers in the interiors are again negligible. The step is held by charge bound at the interface. This is the same bond polarization that acts inside the window: it reduces the separation to 0.45, 0.42 and 0.34 of $c_R$ for $c_R=1$, 4 and 8 eV. The value depends on the bond. With the interface hopping cut to 0.3 or 0.05 of its value, free carriers appear and the interiors are no longer flat. The separation at mid-slab is about 4.1 eV for 12 planes per side and keeps falling with thickness: for the 0.3 bond it is 4.19, 4.08 and 3.94 eV at 8, 12 and 20 planes.

**Q:** Doped semiconductors have gaps too. Are their distant interiors free to shift?

**A:** No, once each side is several times thicker than its carrier screening, or Debye, length and thicker than any depletion layer, whose width grows with the dipole until minority carriers invert it. Dopants select $\bar\mu$, within the gap at moderate doping and inside a band at degenerate doping. Consider one nondegenerate n-type material with fully ionized donor densities $N_L$ and $N_R$, and neglect holes. Setting $V_L=0$, the electron density is $N_Le^{-V/kT}$. Neutrality far right requires $N_R=N_Le^{-V_R/kT}$, so

$$V_R-V_L=kT\ln\frac{N_L}{N_R}.$$

For $10^{18}$ and $10^{17}$ cm$^{-3}$ at 300 K this is 0.0595 eV. In silicon with donors 45 meV deep only about 76% and 96% are ionized, and the step, still a bulk quantity, is 0.054 eV. I solved Poisson's equation with $\varepsilon=11.7$, with and without a 0.2 eV interface dipole, and the far step was 0.0595 eV both times. The bending changed from $+0.018$ to $-0.018$ eV on the left, and from $+0.039$ to $-0.120$ eV on the right. The remaining 2–3 meV falls across the grid cell containing the junction; the continuum values are $+0.019$ and $-0.019$ eV on the left, $+0.040$ and $-0.121$ eV on the right. The depleted right side needs about 5 Debye lengths to flatten for this dipole and about 10 for a 1 eV dipole, which in silicon would already invert that side. The dipole changes the local band offset, and band bending compensates farther away.

An ideal oxide with a 5.8 eV gap, free-electron band masses and $\varepsilon=20$ has a 300 K Debye length near $10^{15}$ m. Intrinsic carriers cannot restore a bulk lineup in any film.

**Q:** Now put oxides between two metals and connect the metals by a wire. If I change an oxide dipole by 0.3 eV, what do I measure?

**A:** The metals keep their lineup because the wire lets them exchange electrons. The oxides acquire a field. Take 1 nm SiO$_2$ ($\varepsilon_1=3.9$) and 2 nm HfO$_2$ ($\varepsilon_2=20$), initially field-free, and hold all other interface steps fixed. Without oxide charge, $D=\varepsilon V'$ is constant. The extra steps must sum to zero:

$$S+D\left(\frac{d_1}{\varepsilon_1}+\frac{d_2}{\varepsilon_2}\right)=0 .$$

Therefore $|D|=0.3/(1/3.9+2/20)=0.842$ eV/nm. Dividing by each permittivity gives fields of 2.16 MV/cm in SiO$_2$ and 0.42 MV/cm in HfO$_2$. Raising the right electrode's $\mu$ by $S$, a bias of magnitude 0.3 V, replaces the zero on the right by $S$. Then $D=0$, so the flat-band voltage shifts by 0.3 V.

**Q:** How close is that to a real gate stack?

**A:** The thicknesses and permittivities are rough typical values, and a few tenths of an eV is a realistic size for an oxide dipole. With two metal electrodes, the largest correction estimated here for the SiO$_2$ field comes from their imperfect screening. A screening length of 0.05 nm in each metal adds $2\lambda$ to the bracket and lowers both fields by 22%, to 1.68 and 0.33 MV/cm. The flat-band shift is unchanged, since no field remains there. A silicon channel in place of the metal next to the SiO$_2$ matters more. Its band bending, treated classically at 300 K with the other electrode ideal, takes 0.09 to 0.26 V of the 0.3 V for doping of $10^{17}$ to $10^{18}$ cm$^{-3}$. This lowers the SiO$_2$ field by 31 to 46% in accumulation and by 68 to 88% in depletion. In accumulation the classical surface density approaches or exceeds the effective density of states, and quantum confinement holds the carriers away from the oxide. For n-type Si(100), an effective-mass treatment raises the accumulation range to about 44 to 57%. Trapped charge of $10^{19}$ cm$^{-3}$ in the HfO$_2$ would bring potentials of order $eNd_2^2/(2\varepsilon_0\varepsilon_2)=18$ mV, with $N$ the trap density. With charge in the oxide no bias removes the field everywhere. With ideal electrodes the charge shifts the bias for zero field in the SiO$_2$ by 18 mV (zero field at the HfO$_2$ electrode would need 111 mV of the opposite sign), changes the ideal-electrode SiO$_2$ field by 6%, and changes the HfO$_2$ field next to the metal by 37%. With the 0.05 nm screening length these become 36 mV, 129 mV, 12% and 43%. Against rough breakdown fields of 10 and 4 MV/cm, the ideal-electrode fields are 22% and 11%.

**Q:** And if I remove the wire?

**A:** Tunnelling can still equalize the metals, given time. I used rectangular barriers of 3.7 and 2.2 eV, masses of 0.5 and 0.2 electron masses, and semiclassical transmission integrated over parallel momentum. These rough inputs give a conductance near $10^{-3}$ S/cm$^2$. With a capacitance of 2.48 µF/cm$^2$, the relaxation time, capacitance divided by conductance, is of order a millisecond: 2.5 ms semiclassically, and about 0.7 ms when wavefunctions are matched exactly to free-electron electrodes with a Fermi energy of 5 to 12 eV. It depends exponentially on thickness and on the square roots of barrier height and mass; with exact matching, an HfO$_2$ mass of 0.11 or 0.3 gives 0.03 or 12 ms. On much shorter times the isolated electrodes need not share a Fermi level, and their lineup then depends on the charge they were left with.
